Do Equal Hildebrand Parameters Guarantee That a Polymer Dissolves?

**Question**

I am choosing liquids for a polymer resist film that behaves roughly like poly(methyl methacrylate), PMMA. My rule has been to match Hildebrand parameters: if polymer and liquid have the same value, the heat of mixing vanishes and entropy does the rest. Two candidates match my polymer to every digit I have. One is a cyclic ketone, the other resembles a butanol. A colleague says that the ketone will strip the film and the alcohol will leave it in place, because their "Hansen vectors" differ. A third liquid, whose Hildebrand parameter is off by more than 2 MPa^(1/2), is supposed to be a good solvent.

How can a perfect match fail while a poorer match works? Is the heat-of-mixing argument wrong, and what should I compute instead?

**Answer**

Your deduction is sound, but one of its premises is too strong. It assumes that the attraction between unlike molecules follows from their total cohesion alone. To see where this enters, start from the energy of a mixture.

**What the match is meant to cancel**

The cohesive energy density of a liquid is the energy needed to separate its molecules, divided by the liquid's volume. The Hildebrand parameter is its square root. Call the polymer 1 and the solvent 2, and write their cohesive energy densities as c11 and c22. The algebra below is in atomic units, with kT kept as an energy; numbers come later in MPa and eV.

Let φ be the volume fraction of polymer. Assume that mixing changes no volume and that neighbours are random. A contact is then polymer–polymer with probability φ², solvent–solvent with probability (1−φ)², and mixed with probability 2φ(1−φ). The energy density of the mixture is

u = −[φ² c11 + (1−φ)² c22 + 2φ(1−φ) c12],

where c12 measures the attraction between unlike molecules. Before mixing, the same material had

u₀ = −[φ c11 + (1−φ) c22].

Subtract, using φ − φ² = φ(1−φ) and (1−φ) − (1−φ)² = φ(1−φ):

u − u₀ = φ(1−φ) W, with W = c11 + c22 − 2c12.

W is the exchange energy density. Positive W means that mixing costs energy. The result depends on c12, which neither pure liquid reveals. A rule has to supply it.

**The rule behind your argument**

Suppose that each molecule has a single "strength" and that every attraction is proportional to the product of two strengths. London's dispersion attraction has roughly this form, through the product of polarizabilities, when the excitation energies are similar. Then c12 is the geometric mean of c11 and c22. With Hildebrand parameters δ1 = √c11 and δ2 = √c22,

c12 = δ1 δ2,
W = δ1² + δ2² − 2δ1δ2 = (δ1 − δ2)².

Equal parameters now give W = 0, and your conclusion follows.

Molecules attract in more than one way, however. A polar group interacts strongly with another polar group, but that strength does not count as additional dispersion attraction. Hansen's description divides the cohesion into dispersion, polar and hydrogen-bonding parts. Write the square roots of these parts as a vector for each material:

a = (D1, P1, H1) for the polymer,
b = (D2, P2, H2) for the solvent.

The parts add up to the total cohesion, so

δ1² = D1² + P1² + H1² = |a|²,

and likewise δ2 = |b|. The Hildebrand parameter is the length of the vector. It says nothing about direction.

Apply the geometric mean to each part separately, with no cross-attraction between different parts:

c12 = D1D2 + P1P2 + H1H2 = a·b.

The exchange energy density becomes

W = |a|² + |b|² − 2a·b = |a − b|².

If θ is the angle between the vectors, a·b = δ1δ2 cos θ. Adding and subtracting 2δ1δ2 gives

W = (δ1 − δ2)² + 2δ1δ2(1 − cos θ).

The first term is the Hildebrand result. The second is the cost of having the wrong kind of cohesion. It cannot be negative, so in this three-part model Hildebrand's expression is a lower bound on W. The two agree when the vectors are parallel, for instance when both materials have dispersion cohesion alone. In such cases your rule is exact within the model.

For equal lengths δ, use 1 − cos θ = 2 sin²(θ/2):

W = 4δ² sin²(θ/2), |a − b| = 2δ sin(θ/2).

This distance vanishes only if the vectors coincide. Since the components are not negative, θ cannot exceed 90°, and the distance cannot exceed √2 δ.

The contact counting can be checked without this algebra. On a random 40 × 40 × 40 lattice, half filled with polymer sites, a direct sum over neighbouring pairs gave |a − b|² to within 1.5% of the formula for each of the three liquids used below. The relative error is the same for all three, because it comes only from the number of unlike contacts on that lattice.

**How much energy cost can entropy pay for?**

A positive W does not by itself prevent solution. Let v be the volume of a solvent molecule and N the volume of a polymer chain divided by v. In the Flory–Huggins picture, each molecule gains access to the whole mixture after being confined to its own liquid. The accessible volume grows by a factor 1/(1−φ) for a solvent molecule and 1/φ for a chain. The internal freedom of the chain is taken as unchanged.

A cell of volume v contains on average 1−φ solvent molecules and φ/N chains. The entropy gain per cell, divided by k, is therefore

−(1−φ) ln(1−φ) − (φ/N) ln φ.

The free energy of mixing per cell, divided by kT, is

g = (1−φ) ln(1−φ) + (φ/N) ln φ + χφ(1−φ), with χ = vW/kT.

The factor 1/N is why polymers are difficult to dissolve: a long chain brings one molecule's worth of placement entropy for a large volume of contacts.

The mixture is stable at all compositions if g curves upward everywhere. Differentiate twice:

g′ = −ln(1−φ) − 1 + (ln φ + 1)/N + χ(1−2φ),
g″ = 1/(1−φ) + 1/(Nφ) − 2χ.

The first two terms of g″ have their smallest sum where

1/(1−φ)² = 1/(Nφ²), or 1−φ = √N φ,

which gives φ = 1/(1+√N). Their sum there is

(1+√N)/√N + (1+√N)/N = (1+√N)²/N = (1 + 1/√N)².

The critical value of χ is half of this:

χc = ½(1 + 1/√N)².

Below χc, polymer and solvent mix in all proportions. Above it there is a range of compositions that separates into two phases. For N = 1 the limit is 2; for very long chains it falls to ½. Below, "soluble" means miscible in all proportions.

**Hansen's weighting**

Practical Hansen distances do not weight the three differences equally. With ΔD = D2 − D1, and so on,

Ra² = 4(ΔD)² + (ΔP)² + (ΔH)²,
χ = v Ra²/(4kT).

This amounts to replacing W by (ΔD)² + ¼(ΔP)² + ¼(ΔH)². The factors are empirical; the geometric-mean argument does not produce them. They keep the dispersion term in full and reduce the other two, so the weighted χ is never larger than the unweighted one. It can even fall below Hildebrand's value, because the lower bound derived above applies to the unweighted W. I give both versions below.

Setting χ = χc turns the criterion into a critical distance:

Rc = √(4kTχc/v).

**Numbers for your three liquids**

Take rough components for a PMMA-like polymer, (18.5, 10.5, 7.5) MPa^(1/2). Its length is

δ1 = √(342.25 + 110.25 + 56.25) = 22.56 MPa^(1/2).

The model liquids are

A, cyclopentanone-like: (18, 12, 6.38), length 22.56;
B, butanol-like: (16, 6, 14.72), length 22.56;
C, cyclohexanone-like: (17.5, 8.5, 5), length 20.09.

The last components of A and B were calculated to make the Hildebrand match perfect. To isolate the effect of the components, all three liquids have v = 0.17 nm³ and T = 296 K. The chain has N = 1000. Then kT = 0.02551 eV, and

kT/v = 24.04 MPa,
χc = ½(1 + 0.0316)² = 0.532,
Rc = √(4 × 24.04 × 0.532) = 7.15 MPa^(1/2).

For B the differences are −2.5, −4.5 and 7.22, so

Ra² = 4(2.5)² + (4.5)² + (7.22)² = 25 + 20.25 + 52.1 = 97.4 MPa,
Ra = 9.87 MPa^(1/2),
χ = 97.4/(4 × 24.04) = 1.013.

This is nearly twice the critical value. The weighted exchange energy density is 24.35 MPa, or 1.520 × 10⁻⁴ eV/Å³. In one solvent volume it amounts to 0.0258 eV, about the same as kT. More than half of Ra² comes from hydrogen bonding. The angle between the vectors is just 22.7°, yet their plain distance is 2 × 22.56 × sin(11.35°) ≈ 8.9 MPa^(1/2): a modest angle matters because the vectors are long.

The same calculation for the other liquids gives

A: Ra = 2.12 MPa^(1/2), χ = 0.047;
C: Ra = 3.77 MPa^(1/2), χ = 0.148.

Both lie below the limit. Hildebrand's formula gives χ = 0 for A and B and 0.253 for C. It therefore ranks B ahead of C, while the component distances put C well ahead of B. Hildebrand would also call C soluble; its failure here is the verdict on B and the ranking.

For these values of χ, the verdicts do not rest on Hansen's factor of four. The unweighted values of χ are 0.156 for A, 3.272 for B and 0.468 for C, on the same sides of 0.532.

**What happens to the film in B**

"Not soluble" does not mean "unaffected". Well above χc, as for B, a polymer-rich phase can coexist with almost pure solvent. (Just above χc, both phases are mostly solvent and the liquid keeps a noticeable amount of polymer, so the estimate below does not apply.) At equilibrium the solvent must have the same chemical potential in both. Relative to pure solvent and divided by kT, it is g − φg′, the intercept at φ = 0 of the tangent to g. Substituting g and g′, the terms in ln φ cancel and the χ terms combine to χφ²:

g − φg′ = ln(1−φ) + (1 − 1/N)φ + χφ².

Setting this to zero, its value in pure solvent, gives the polymer fraction of the swollen film. For B the root that describes the film is φ = 0.691. (The root φ = 0 is the pure solvent itself, and another near 0.002 lies where g curves downward, so it is not a stable phase.) If the film stays attached to the wafer and swells in thickness alone, a dry 100 nm film becomes 100/0.691 ≈ 145 nm thick.

The chains must also have equal chemical potentials in the two phases. For one chain this is N times the tangent's intercept at φ = 1:

N[g + (1−φ)g′] = ln φ − (N−1)(1−φ) + Nχ(1−φ)².

Let φ′ be the tiny polymer fraction in the liquid. There 1−φ′ can be replaced by 1 outside the logarithm, so

ln φ′ − (N−1) + Nχ = ln φ − (N−1)(1−φ) + Nχ(1−φ)².

Collecting terms, with (1−φ)² − 1 = −φ(2−φ),

ln φ′ = ln φ + (N−1)φ − Nχφ(2−φ).

For B this gives φ′ of order 10⁻⁹⁸: no dissolved chains at all. Do not take the exponent literally. An isolated chain can fold up and keep many contacts with itself, which random mixing ignores. The useful conclusion is that a modest net free-energy cost of leaving the swollen film, here about 0.23 kT per solvent volume, shuts a long chain out when multiplied by a thousand such volumes.

Chain length therefore matters. Solving χc = χ for N gives

N = 1/(√(2χ) − 1)²,

which is 5.6 for B. In this model B dissolves fragments shorter than about six solvent volumes and rejects longer ones at some compositions. Solubility thus belongs to a polymer of given length in a given liquid, not to the liquid alone. Exposure cuts the chains of a positive resist such as PMMA, but a fragment of 5 kg/mol is still about 40 solvent volumes long, so in this model B does not mix with it in all proportions. Removing a thin film demands less than that. For N = 40 the same equations give a dissolved fraction of about 3 × 10⁻⁵, so a few millimetres of liquid could in principle take up a 100 nm film of such fragments.

**How far to trust this for a real resist**

The components are rough values in the range usual for PMMA and these solvent families. With a density of roughly 1.2 g/cm³, N = 1000 corresponds to about 120 kg/mol, shorter than many PMMA electron-beam resists; longer chains would move χc from 0.532 towards 0.5. Alcohols are indeed used as rinses and as weak components of PMMA developers, while these ketones are solvents for it. A and C would remove unexposed film as well, so a good solvent is not automatically a good developer. The geometric mean is doubtful for hydrogen bonding in particular. PMMA accepts hydrogen bonds but hardly donates them, whereas an alcohol does both, and one number H cannot record that difference. If the true H1H2 term is larger by a fraction x, the weighted χ falls by

x H1H2/(2kT/v) = x(7.5 × 14.72)/(48.08) ≈ 2.30x.

A rise of 20.9% is enough to bring B down to the critical value.

The dispersion term is more sensitive still, because D1D2 is large and carries full weight. If its true value is larger by a fraction x, the weighted χ for B falls by

2x D1D2/(kT/v) = x(2 × 18.5 × 16)/24.04 ≈ 24.6x.

A rise of 2.0% is then enough to make B miscible. For C, a fall of about 1.4% would take χ above the limit. The geometric mean cannot be relied on to that precision, so confidence in Hansen distances has to come from solubility tests.

Other uncertainties can be sized with the same numbers:

- If each component difference for B were smaller by 1 MPa^(1/2), χ would be 0.624.
- With v = 0.15 nm³, closer to a real butanol, it would be 0.894.
- In a 323 K bath with unchanged components, it would be 0.928.

None of these changes alone makes B a solvent. All three together give 0.504, which does. The verdict on B thus survives each of these three changes singly, but not all of them at once. A rise of more than 20.9% in the hydrogen-bond cross term, or of more than 2.0% in the dispersion cross term, would overturn it without any other change.

An empirical entropic contribution of about 0.34 is often added to χ. It pushes the other way. A rises to 0.387 and C to 0.488, both still soluble, and B to 1.353. Even with the three changes listed above combined, B would then have χ = 0.844 and remain above the limit. C then has little room to spare: if its component differences were also larger by 1 MPa^(1/2), its χ would be 0.727 and it would fail. It would also fail without Hansen's weighting, since the same addition raises its unweighted χ from 0.468 to 0.808.

Temperature deserves a separate warning. With constant components χ varies as 1/T, so B would become fully miscible at

T = 296 K × 1.013/0.532 ≈ 564 K.

That is not a usable prediction. It is far above the normal boiling point of a butanol, and warm alcohols can dissolve PMMA well below it. All three components change on heating, and the cross terms are uncertain, as shown above. This calculation does not show what causes the discrepancy.

**Solubility is not a development rate**

Everything so far concerns equilibrium. A PMMA film at room temperature is a glass, and solvent must enter and loosen it before chains can leave. The Fox equation gives a rough idea of the amount. For a solvent weight fraction w,

1/Tg = (1−w)/Tg,polymer + w/Tg,solvent.

With rough glass temperatures of 380 K for the polymer and 130 K for the solvent, setting Tg = 296 K gives

w = (1/296 − 1/380)/(1/130 − 1/380) = 0.148.

About 15% solvent by weight would soften the film. With χ = 1.013 the equilibrium film in B contains 31% solvent by volume, so with ordinary densities it would be soft. With the entropic 0.34 added to χ it would contain only about 17% by volume, roughly 13% by weight, which is too close to the estimate above to decide. Whether the film reaches equilibrium during a short rinse depends on diffusion, which no solubility parameter supplies. A small Ra likewise promises no particular rate. Nor does it ensure that a crosslinked polymer will dissolve, since its chains cannot separate, or a crystalline one, since the energy of melting the crystals is missing from g.

**What to use instead of the match**

Compare the three components, compute Ra, and set χ against χc for your chain length and solvent volume. Use the result to choose which liquids to test first, not as a final verdict, because it can be wrong even far from the limit. Toluene, with rough components (18, 1.4, 2) MPa^(1/2) and v = 0.177 nm³, gets χ of about 1.2, more than B, yet it dissolves PMMA. A Hildebrand match remains a reasonable first guess when both materials have similar proportions of dispersion, polar and hydrogen-bonding cohesion. Your ketone meets that condition and your alcohol does not. The full set of values is in the numerical output below.

Calculated quantities

```
Temperature: 296 K; kB T: 0.02551 eV
Solvent molecular volume: 0.17 nm^3; N: 1000
kB T / v: 24.04 MPa
Polymer D, P, H: [18.5 10.5  7.5] MPa^(1/2)
Polymer Hildebrand length: 22.56 MPa^(1/2)
A D, P, H: [18.   12.    6.38] MPa^(1/2)
A length: 22.56; length difference: 0.00 MPa^(1/2)
A plain distance: 1.94; Ra: 2.12 MPa^(1/2)
A chi Hildebrand: 0.000; Hansen: 0.047; unweighted: 0.156
B D, P, H: [16.    6.   14.72] MPa^(1/2)
B length: 22.56; length difference: 0.00 MPa^(1/2)
B plain distance: 8.87; Ra: 9.87 MPa^(1/2)
B chi Hildebrand: 0.000; Hansen: 1.013; unweighted: 3.272
C D, P, H: [17.5  8.5  5. ] MPa^(1/2)
C length: 20.09; length difference: 2.47 MPa^(1/2)
C plain distance: 3.35; Ra: 3.77 MPa^(1/2)
C chi Hildebrand: 0.253; Hansen: 0.148; unweighted: 0.468
Angle between polymer and B: 22.7 degrees
Critical chi: 0.532; critical Ra: 7.15 MPa^(1/2)
B weighted exchange energy density: 24.35 MPa
  the same: 1.520e-04 eV/angstrom^3
B exchange energy per solvent volume: 0.0258 eV
Polymer fraction of film swollen in B: 0.691
Film thickness dry: 100 nm; swollen: 145 nm
log10 of polymer fraction dissolved in B: -98
B miscible above (constant components): 564 K
B miscible for N below: 5.6
H cross-term rise that makes B miscible: 20.9 percent
B chi, differences smaller by 1 MPa^(1/2): 0.624
B chi at v = 0.15 nm^3: 0.894
B chi at 323 K: 0.928
B chi, these three changes together: 0.504
C chi, differences larger by 1 MPa^(1/2): 0.387
Added entropic chi: 0.34
A chi with entropic part: 0.387
B chi with entropic part: 1.353
C chi with entropic part: 0.488
C chi with error and entropic part: 0.727
Glass temperatures, polymer and solvent: 380, 130 K
Solvent weight fraction that softens film (Fox): 0.148
```
